# Fowler's square law for internal photoemission at zero temperature: verification in Python

```python
# Result under test: zero-temperature internal photoemission yield per absorbed photon,
#   Y = r d^2 / (8 Eb hw) near threshold, d = hw - phi, Eb = EF + phi,
# hw photon energy, phi barrier top above the Fermi level, EF Fermi energy above the
# metal band bottom, r = insulator mass / metal mass (metal mass = free mass).
# A count from Fowler's normal-energy hypothesis, extended here to mass ratio r, is also
# tested: share of electrons = (3 r/16)(d/EF)^2.
# Energies in eV, lengths in nm, field in V/nm inside the program.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar
import mpmath as mp

# ---- rough typical values for an aluminium / SiO2 contact ----
EF, phi0, r, eps_opt = 12.0, 3.2, 0.5, 2.2
field, hw, temp = 0.1, 4.0, 300.0
depth_light, path_metal, path_oxide = 7.0, 5.0, 3.0
field_breakdown = 1.0
power_abs = 1e-3                                  # W/cm2 absorbed

kT = sc.k * temp / sc.e
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # e^2/(4 pi eps0), eV nm
h2m = sc.hbar**2 / sc.m_e / sc.e * 1e18           # hbar^2/m_e, eV nm^2

# ---- barrier top with image force and field ----
image = coul / (4 * eps_opt)
def barrier(x):
    return phi0 - image / x - field * x
x_top = np.sqrt(image / field)
lowering = np.sqrt(coul * field / eps_opt)
phi = phi0 - lowering
found = minimize_scalar(lambda x: -barrier(x), bounds=(0.1, 10), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x - x_top) < 1e-4 and abs(-found.fun - phi) < 1e-8
Eb, d = EF + phi, hw - phi

# ---- escape cone and yield ----
def cone(w, ratio=r, top=Eb):
    """Escape probability at energy w above the barrier top."""
    s = ratio * w / (top + w)
    return 0.5 * s / (1 + np.sqrt(1 - s))

def yield_full(photon, ratio=r):
    excess = photon - phi
    if excess <= 0:
        return 0.0
    return quad(lambda w: cone(w, ratio), 0, excess, epsabs=0, epsrel=1e-10)[0] / photon

def yield_law(photon, ratio=r):
    return ratio * max(photon - phi, 0.0)**2 / (8 * Eb * photon)

closed = (np.sqrt(Eb + d) - np.sqrt(Eb))**2 / (2 * hw)
assert abs(yield_full(hw, 1.0) / closed - 1) < 1e-8
for ratio in (0.3, 0.5, 1.0):
    small = 0.01
    got = yield_full(phi + small, ratio) / yield_law(phi + small, ratio)
    slope = (1 - got) * Eb / small
    assert abs(got - 1) < 1e-3
    assert abs(slope - 2 / 3 * (1 - ratio / 4)) < 5e-3

# random electrons: parallel wave vector conserved, collisions on the way out
rng = np.random.default_rng(7)
n_try = 4_000_000
energy = Eb + d * rng.random(n_try)
cosine = 2 * rng.random(n_try) - 1
k_par2 = 2 * energy / h2m * (1 - cosine**2)
normal_left = energy - Eb - h2m * k_par2 / (2 * r)
out = (cosine > 0) & (normal_left > 0)
hits = int(out.sum())
yield_mc = hits / n_try * d / hw
assert abs(yield_mc / yield_full(hw) - 1) < 5 / np.sqrt(hits)
start = rng.exponential(depth_light, hits)
free = rng.exponential(path_metal, hits)
metal_mc = np.mean(free > start / cosine[out])
metal_factor = path_metal / (path_metal + depth_light)
assert abs(metal_mc - metal_factor) < 0.02
del energy, cosine, k_par2, normal_left

# ---- available electrons in the Fermi sphere: Fowler's hypothesis with mass ratio r ----
def share_quad(t, ratio):
    """t = d/EF; integral over parallel energy q in units of EF."""
    f = lambda q: np.sqrt(1 - q) - np.sqrt(1 - t + q * (1 / ratio - 1))
    return 0.75 * quad(f, 0, ratio * t, epsabs=0, epsrel=1e-9)[0]

radius, t_test = 150, 0.3
axis = np.arange(-radius, radius) + 0.5
par = (axis[:, None]**2 + axis[None, :]**2) / radius**2
total = available = 0
for nx in axis[axis > 0]:
    ex = (nx / radius)**2
    filled = ex + par <= 1
    total += 2 * int(filled.sum())
    # normal energy after absorption must cover the barrier plus the mass mismatch
    available += int((filled & (ex - (1 - t_test) >= par * (1 / r - 1))).sum())
share_lattice = available / total
assert abs(share_lattice / share_quad(t_test, r) - 1) < 0.015
for ratio in (0.5, 1.0):
    assert abs(share_quad(1e-3, ratio) / (3 * ratio / 16 * 1e-6) - 1) < 2e-3
share_law = 3 * r / 16 * (d / EF)**2

# ---- Fowler plot: barrier read from a straight-line fit ----
photons = np.linspace(phi + 0.35, phi + 1.35, 11)
ys = np.array([yield_full(p) for p in photons])
def intercept(values):
    b, a = np.polyfit(photons, values, 1)
    return -a / b
phi_fit = intercept(np.sqrt(ys * photons))
phi_fit_bare = intercept(np.sqrt(ys))
assert abs(phi_fit - phi) < 0.02
assert abs(phi_fit_bare - phi) > 2 * abs(phi_fit - phi)

# ---- temperature ----
def thermal_area(excess):
    return float(mp.re(-kT**2 * mp.polylog(2, -mp.exp(excess / kT))))
for excess in (0.0, 2 * kT):
    direct = quad(lambda w: cone(w) / (1 + np.exp((w - excess) / kT)),
                  0, excess + 40 * kT, epsabs=0, epsrel=1e-9)[0]
    assert abs(direct / (r / (4 * Eb) * thermal_area(excess)) - 1) < 0.01
thermal_factor = thermal_area(d) / (d**2 / 2)
assert abs(thermal_factor - 1 - np.pi**2 * kT**2 / (3 * d**2)) < 1e-8

# ---- parabolic-band joint density of states instead of an even energy spread ----
joint = lambda e: np.sqrt(e * (e - hw))
norm = quad(joint, EF, EF + hw)[0]
yield_joint = quad(lambda w: cone(w) * joint(Eb + w), 0, d)[0] / norm
joint_factor = yield_joint / yield_full(hw)

# ---- wave transmission through the image-force barrier, normal incidence ----
w_grid = np.linspace(-0.3, d, 241)
e_fermi = phi + w_grid                            # energy above the Fermi level
x_far = 20.0
x_cut = (phi0 + EF - np.sqrt((phi0 + EF)**2 - 4 * field * image)) / (2 * field)
assert abs(barrier(x_cut) + EF) < 1e-6
n = len(w_grid)
k_far = np.sqrt(2 * r / h2m * (e_fermi - barrier(x_far)))
dk_far = r / h2m * (field - image / x_far**2) / k_far
psi0 = np.ones(n, complex)
dpsi0 = (1j * k_far - dk_far / (2 * k_far)) * psi0
def wave(x, y):
    return np.concatenate([y[n:], -2 * r / h2m * (e_fermi - barrier(x)) * y[:n]])
sol = solve_ivp(wave, (x_far, x_cut), np.concatenate([psi0, dpsi0]),
                method="DOP853", rtol=1e-9, atol=1e-10)
assert sol.success
psi, dpsi = sol.y[:n, -1], sol.y[n:, -1] / r      # slope on the metal side
k_metal = np.sqrt(2 * (e_fermi + EF) / h2m)
amp_in = (psi + dpsi / (1j * k_metal)) / 2
amp_back = (psi - dpsi / (1j * k_metal)) / 2
trans = k_far / r / (k_metal * np.abs(amp_in)**2)
reflect = np.abs(amp_back / amp_in)**2
assert np.max(np.abs(trans + reflect - 1)) < 1e-4
def wave_area(excess):
    return trapezoid(trans * np.clip(excess - w_grid, 0, None), w_grid)
wave_factor = wave_area(d) / (d**2 / 2)
below = trapezoid(np.where(w_grid <= 0, trans * (d - w_grid), 0), w_grid) / wave_area(d)
wave_power = np.log(wave_area(d) / wave_area(d / 2)) / np.log(2)

# abrupt step without image force: the power becomes 5/2
def step_area(excess):
    def f(u):                                     # w = u^2 removes the root at w = 0
        v_in, v_out = np.sqrt(Eb + u * u), u / np.sqrt(r)
        return 4 * v_in * v_out / (v_in + v_out)**2 * (excess - u * u) * 2 * u
    return quad(f, 0, np.sqrt(excess), epsabs=0, epsrel=1e-9)[0]
step_power = np.log(step_area(2e-5) / step_area(1e-5)) / np.log(2)
assert abs(step_power - 2.5) < 0.01

# ---- other neglected effects and dark currents ----
oxide_factor = np.exp(-x_top / path_oxide)
root = np.sqrt(phi0**2 - 4 * field * image)
x1, x2 = (phi0 - root) / (2 * field), (phi0 + root) / (2 * field)
tunnel_exp = quad(lambda x: 2 * np.sqrt(2 * r / h2m * max(barrier(x), 0)), x1, x2,
                  limit=200)[0]
richardson = 4 * np.pi * sc.m_e * r * sc.k**2 * sc.e / sc.h**3 * 1e-4
log_thermionic = np.log10(richardson * temp**2) - phi / kT / np.log(10)
current = yield_full(hw) * power_abs / hw
all_losses = metal_factor * oxide_factor * wave_factor * joint_factor

print(f"Fermi energy (rough) {EF:.1f} eV; zero-field barrier (rough) {phi0:.1f} eV")
print(f"mass ratio r (rough) {r:.2f}; optical permittivity (rough) {eps_opt:.1f}")
print(f"field {field*10:.1f} MV/cm; photon energy {hw:.1f} eV; temperature {temp:.0f} K")
print(f"barrier-top position {x_top:.3f} nm; lowering {lowering:.4f} eV")
print(f"barrier phi {phi:.4f} eV; threshold wavelength {sc.h*sc.c/sc.e*1e9/phi:.1f} nm")
print(f"excess d {d:.4f} eV; Eb {Eb:.4f} eV; d/Eb {d/Eb:.4f}")
print(f"largest escape angle {np.degrees(np.arcsin(np.sqrt(r*d/(Eb+d)))):.2f} deg")
print(f"escape probability at top energy {cone(d):.5f}")
for p in (2.8, 3.2, 3.5, 4.0, 4.5):
    print(f"photon {p:.1f} eV: yield full {yield_full(p):.4e}, square law {yield_law(p):.4e}")
print(f"full/square law at {hw:.1f} eV {yield_full(hw)/yield_law(hw):.4f}")
print(f"first-order bracket at {hw:.1f} eV {1-2/3*(1-r/4)*d/Eb:.4f}")
print(f"random-sampling yield {yield_mc:.4e} from {hits} escapes")
print(f"normal-energy share of electrons, leading {share_law:.4e}, full {share_quad(d/EF, r):.4e}")
print(f"lattice count share at d/EF={t_test}: {share_lattice:.5f}; "
      f"integral {share_quad(t_test, r):.5f}")
print(f"Fowler-plot range {photons[0]:.3f} to {photons[-1]:.3f} eV")
print(f"barrier from sqrt(Y hw) {phi_fit:.4f} eV; from sqrt(Y) {phi_fit_bare:.4f} eV")
print(f"absorbed power {power_abs*1e3:.1f} mW/cm2; ideal photocurrent {current*1e9:.1f} nA/cm2")
print(f"kT {kT:.5f} eV; thermal factor on yield {thermal_factor:.5f}")
print(f"thermal yield exactly at threshold {r/(4*Eb*phi)*thermal_area(0.0):.3e}")
print(f"joint-density factor {joint_factor:.4f}")
print(f"light depth {depth_light:.1f} nm, metal path {path_metal:.1f} nm (rough): "
      f"factor {metal_factor:.3f}, sampled {metal_mc:.3f}")
print(f"oxide path {path_oxide:.1f} nm (rough): factor {oxide_factor:.3f}")
print(f"wave transmission at barrier top {np.interp(0, w_grid, trans):.3f}, "
      f"at excess d {trans[-1]:.3f}")
print(f"wave factor on yield {wave_factor:.3f}; share from below the top {below:.4f}")
print(f"power of d between d/2 and d with normal-incidence wave transmission {wave_power:.3f}")
print(f"power of d for an abrupt step near threshold {step_power:.3f}")
print(f"product of metal, oxide, wave and joint factors {all_losses:.3f}")
print(f"yield with these factors {yield_full(hw)*all_losses:.2e}; "
      f"photocurrent {current*all_losses*1e9:.0f} nA/cm2")
print(f"dark tunnelling exponent at Fermi level {tunnel_exp:.0f}")
print(f"log10 of dark thermionic current in A/cm2 {log_thermionic:.1f}")
print(f"field / breakdown field (rough {field_breakdown*10:.0f} MV/cm) "
      f"{field/field_breakdown:.2f}")
print("tests ok")
```

Running it gives:

```
Fermi energy (rough) 12.0 eV; zero-field barrier (rough) 3.2 eV
mass ratio r (rough) 0.50; optical permittivity (rough) 2.2
field 1.0 MV/cm; photon energy 4.0 eV; temperature 300 K
barrier-top position 1.279 nm; lowering 0.2558 eV
barrier phi 2.9442 eV; threshold wavelength 421.1 nm
excess d 1.0558 eV; Eb 14.9442 eV; d/Eb 0.0707
largest escape angle 10.47 deg
escape probability at top energy 0.00832
photon 2.8 eV: yield full 0.0000e+00, square law 0.0000e+00
photon 3.2 eV: yield full 8.4699e-05, square law 8.5544e-05
photon 3.5 eV: yield full 3.6136e-04, square law 3.6918e-04
photon 4.0 eV: yield full 1.1197e-03, square law 1.1656e-03
photon 4.5 eV: yield full 2.1219e-03, square law 2.2497e-03
full/square law at 4.0 eV 0.9606
first-order bracket at 4.0 eV 0.9588
random-sampling yield 1.1187e-03 from 16952 escapes
normal-energy share of electrons, leading 7.2578e-04, full 7.4239e-04
lattice count share at d/EF=0.3: 0.00916; integral 0.00917
Fowler-plot range 3.294 to 4.294 eV
barrier from sqrt(Y hw) 2.9324 eV; from sqrt(Y) 2.8387 eV
absorbed power 1.0 mW/cm2; ideal photocurrent 279.9 nA/cm2
kT 0.02585 eV; thermal factor on yield 1.00197
thermal yield exactly at threshold 1.562e-06
joint-density factor 1.1409
light depth 7.0 nm, metal path 5.0 nm (rough): factor 0.417, sampled 0.414
oxide path 3.0 nm (rough): factor 0.653
wave transmission at barrier top 0.208, at excess d 0.902
wave factor on yield 0.792; share from below the top 0.0153
power of d between d/2 and d with normal-incidence wave transmission 2.106
power of d for an abrupt step near threshold 2.499
product of metal, oxide, wave and joint factors 0.246
yield with these factors 2.75e-04; photocurrent 69 nA/cm2
dark tunnelling exponent at Fermi level 273
log10 of dark thermionic current in A/cm2 -42.7
field / breakdown field (rough 10 MV/cm) 0.10
tests ok
```
